# Quadratic Piezoelectric Correction for AlN Coherently Strained to GaN

## Definitions and conventions

An AlN layer grows on relaxed GaN(0001) with metal-face polarity. The growth axis $z$ points along $+c$, and polarization is positive along $+z$. Coherent growth forces the basal lattice constant of AlN to equal that of GaN, so both in-plane strains are

$$s=\frac{a_{\rm GaN}-a_{\rm AlN}}{a_{\rm AlN}} .$$

The rough lattice constants 0.3112 nm for AlN and 0.3189 nm for GaN give

$$s=\frac{0.3189-0.3112}{0.3112}=0.02474 .$$

The strain is positive: AlN is under tension. The piezoelectric polarization is described by the Bernardini-Fiorentini fit

$$P_{\rm pz}(s)=\begin{cases}Ls+Q_+s^2, & s>0,\\ Ls+Q_-s^2, & s<0,\end{cases}$$

with $L=-1.808$, $Q_+=-7.888$ and $Q_-=+5.624$ C/m². The fit is taken to give the change of polarization per strained area, in a layer free of axial stress. The coefficient $L$ is the slope at zero strain. These conventions matter, because changing them can move the result by as much as the correction sought here.

## The leading term

The linear term has a simple mechanical content. By symmetry, equal in-plane strains produce no shear. The top surface is free, so the axial stress vanishes. With no electric field,

$$0=C_{13}(s_1+s_2)+C_{33}s_3=2C_{13}s+C_{33}s_3,$$

and therefore

$$s_3=-\frac{2C_{13}}{C_{33}}\,s .$$

For the rough values $C_{13}=110$ GPa and $C_{33}=380$ GPa, this is $s_3=-1.43\%$: the stretched layer becomes thinner. The linear piezoelectric law then gives

$$P_3=e_{31}(s_1+s_2)+e_{33}s_3
=2\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right)s .$$

The bracket, with its factor 2, plays the role of $L$. Both contributions are negative, since $e_{31}<0$ and $e_{33}>0$ while $s_3<0$. In the worked estimate $L$ comes from the fit, so that both orders belong to the same description:

$$P_1=Ls=-1.808\times0.02474\ \text{C/m}^2=-4.47\ \mu\text{C/cm}^2 .$$

## The first correction

On the tensile branch the next term is

$$P_2=Q_+s^2=-7.888\times(0.02474)^2\ \text{C/m}^2=-0.48\ \mu\text{C/cm}^2 .$$

Its size relative to the leading term is

$$R=\frac{P_2}{P_1}=\frac{Q_+s^2}{Ls}=\frac{Q_+}{L}\,s
=\frac{7.888}{1.808}\times0.02474=0.108 .$$

Thus the omitted term is about 11% of the linear one. The error relative to the full fitted polarization has a different denominator:

$$\frac{P_2}{P_1+P_2}=\frac{R}{1+R}=0.097 .$$

Both ratios are about ten percent. The two terms have the same sign, so the linear estimate is too small in magnitude. The full value is $-4.96\ \mu$C/cm².

Since $R$ is proportional to $s$, the correction vanishes relative to the leading term as the misfit tends to zero. It equals 10% when

$$s=0.1\,\frac{L}{Q_+}=2.29\%,$$

slightly below the present strain. The two terms would be equal at ten times that value, about 23%. This number only compares the two fitted coefficients; it is not a strain up to which the fit may be trusted.

The result also requires $L$ to be the initial slope. A secant slope taken at the actual strain would be

$$L_{\rm sec}=\frac{P_{\rm pz}(s)}{s}=L+Q_+s=L(1+R).$$

It already contains the correction, and adding $Q_+s^2$ to it would count the same effect twice.

## The compressive case and the meaning of “quadratic”

For $s<0$, write $s=-|s|$. The fit becomes

$$P_{\rm pz}=|L||s|+Q_-|s|^2 .$$

Both terms are now positive, so the correction again increases the magnitude. At the same $|s|$ its ratio to the linear term would be $5.624\times0.02474/1.808=7.7\%$. Using $Q_-$ for the tensile layer would give the correction the wrong sign.

The second derivative of the fit jumps from $2Q_-$ to $2Q_+$ at zero strain. The two branches are therefore not one Taylor series, for which a single quadratic coefficient would serve both signs. A smooth curve can nevertheless produce such a pair. Consider

$$P_{\rm smooth}=Ls+Bs^2-Ks^3,$$

and fit its nonlinear part by $qs^2$ on $0<s<S$. Minimizing the integrated squared difference with respect to $q$ gives

$$\int_0^S s^2\left(qs^2-Bs^2+Ks^3\right)ds=0,$$

$$(q-B)\frac{S^5}{5}+K\frac{S^6}{6}=0,
\qquad q=B-\frac{5KS}{6}.$$

On the negative side $-Ks^3=+K|s|^3$, so the same calculation gives $q=B+5KS/6$. Identify these two values with $Q_+$ and $Q_-$. Their sum and difference yield

$$B=\frac{Q_++Q_-}{2},\qquad K=\frac{3(Q_--Q_+)}{5S}.$$

If $S$ is set equal to the misfit strain, $B=-1.132$ C/m² and $K=328$ C/m². At the end of this interval,

$$\frac{P_{\rm smooth}-Ls}{Ls}=\frac{Bs-Ks^2}{L}=12.6\% .$$

Of this, the true quadratic term supplies $Bs/L=1.5\%$ and the cubic term supplies the remaining 11.1%. This curve is one possible origin of the two branches, not an identification of the actual response. It shows that the two coefficients do not by themselves establish a correction of second order. Its size at the present strain also depends on the assumed interval: $S=5\%$ gives 7.0% instead of 12.6%. The ten percent found above is therefore a property of the piecewise fit, not of every smooth curve that could lie behind it.

## Dependence on the strain measure

The division into orders also changes with the definition of strain. The in-plane Green strain is

$$\eta=\frac{(1+s)^2-1}{2}=s+\frac{s^2}{2}.$$

Inverting it for small strain,

$$s=\sqrt{1+2\eta}-1=\eta-\frac{\eta^2}{2}+O(\eta^3),
\qquad s^2=\eta^2+O(\eta^3).$$

Substitution into the tensile branch gives

$$P_{\rm pz}=L\eta+\left(Q_+-\frac L2\right)\eta^2+O(\eta^3).$$

The new quadratic coefficient is $-7.888+0.904=-6.984$ C/m². Here $\eta=2.505\%$, and the ratio of the quadratic to the linear term is 9.7%. The polarization itself has not changed: part of it has moved between orders. “About ten percent” survives this change, whereas the distinction between 10% and 11% does not. Other measures move the ratio the other way: the logarithmic strain $\ln(1+s)$ gives 11.9%, and a misfit referred to $a_{\rm GaN}$ gives about 13%.

## Consequence for a thin barrier

Let the AlN occupy $0<z<d$, with GaN below it and the gate at $z=d$. Without free charge at the interface, the normal displacement is continuous:

$$\varepsilon E_b+P_{\rm AlN}=\varepsilon_{\rm GaN}E_{\rm GaN}+P_{\rm GaN}.$$

Here $\varepsilon$ and $E_b$ are the permittivity and field of the barrier. Define electrostatic threshold as the state with an empty channel and $E_{\rm GaN}=0$. Then

$$E_b=\frac{\sigma}{\varepsilon},\qquad \sigma=P_{\rm GaN}-P_{\rm AlN}.$$

The total polarization of AlN is its spontaneous part plus $P_{\rm pz}$. With rough spontaneous values of $-9.0\ \mu$C/cm² for AlN and $-3.4\ \mu$C/cm² for GaN,

$$\sigma=-3.4+9.0+4.96=10.56\ \mu\text{C/cm}^2 .$$

The quadratic term is 4.6% of this charge. The percentage has fallen because the spontaneous difference supplies over half of the total.

The potential decreases along a positive field. Its contribution to the gate voltage at threshold is therefore

$$V_P=-\int_0^dE_b\,dz=-\frac{\sigma d}{\varepsilon}.$$

The gate barrier height and band offset add terms that are held fixed in this comparison. For $d=4$ nm and relative permittivity 10, $V_P$ is $-4.55$ V with the linear term and $-4.77$ V with both terms. The shift caused by the correction is

$$\Delta V=-\frac{|Q_+|s^2d}{\varepsilon}=-0.22\ \text{V}.$$

It corresponds to a barrier-field error of 0.55 MV/cm. At fixed barrier field, the extra bound charge would instead be balanced by $|P_2|/e=3.0\times10^{12}$ electrons per cm².

## Where the estimate stops being decisive

**Relaxation.** If a fraction $r$ of the misfit is relaxed, the remaining strain is $(1-r)s$. The quadratic correction is hidden when the full polarization at this strain equals the linear value at full strain:

$$L(1-r)s+Q_+(1-r)^2s^2=Ls .$$

Division by $Ls$, with $x=1-r$, gives

$$Rx^2+x-1=0,\qquad x=\frac{-1+\sqrt{1+4R}}{2R}.$$

The positive root is chosen because $x$ is a remaining fraction. It gives $r=8.9\%$. A modest loss of coherence thus cancels the correction in the total.

**Linear coefficient.** With rough constants $e_{31}=-0.60$ and $e_{33}=1.50$ C/m², the tensor law gives a slope of $-2.07$ C/m². Its magnitude is 14% larger than that of the fitted $L$. This difference exceeds the quadratic correction. It reflects the choice of constants: $e_{31}=-0.53$ and $e_{33}=1.50$ C/m² with $C_{13}=94$ and $C_{33}=377$ GPa give a slope of $-1.808$ C/m². It is also not independent of the next item, since values of $e_{31}$ defined with and without the change of area differ by $P_{\rm sp}$, which shifts the slope by about 0.18 C/m².

**Area convention.** If the charge per surface cell stayed fixed while its area grew by $(1+s)^2$, the spontaneous polarization would change in magnitude by

$$|P_{\rm sp}|\left[1-(1+s)^{-2}\right]=0.43\ \mu\text{C/cm}^2 .$$

This is nearly as large as $|P_2|$. The estimate uses a spontaneous polarization referred to zincblende; a full conversion would need a consistent reference structure for both materials.

**Field-induced strain.** A field adds $-e_{33}E_b$ to the axial stress. Keeping that stress zero changes the axial strain by $e_{33}E_b/C_{33}$ and the polarization by

$$\delta P=\frac{e_{33}^2}{C_{33}}E_b .$$

If the chosen permittivity is a clamped one, this response adds 0.67 to its relative value. The threshold contribution then moves by $+0.30$ V, opposite to the quadratic shift and larger than it. If the chosen permittivity is that of a layer clamped in the plane and free along $c$, the effect is included and must not be added again. A fully stress-free value includes too much: it also contains the in-plane response $2(e_{31}-e_{33}C_{13}/C_{33})^2/(C_{11}+C_{12}-2C_{13}^2/C_{33})$, which the substrate prevents. With rough $C_{11}=400$ GPa and $C_{12}=140$ GPa this is 0.51 in relative units, so a stress-free value of 10 corresponds to 9.49 for the layer and moves the threshold contribution by about $-0.25$ V.

**Temperature.** For 200 K of heating, thermal misfit changes the polarization by about 0.06 $\mu$C/cm², taking expansion coefficients of $4.2\times10^{-6}$ K⁻¹ for AlN and $5.6\times10^{-6}$ K⁻¹ for freely expanding GaN. A rough pyroelectric difference of 3 $\mu$C/(m²K) gives the same size. A base expanding at $7.5\times10^{-6}$ K⁻¹, or a pyroelectric difference of 7 $\mu$C/(m²K), would raise either number to about 0.15 $\mu$C/cm². Each is well below $|P_2|$.

## Comparison with a real device

A barrier of a few nanometres and an electron density of a few $10^{13}$ cm⁻² are in the regime of AlN/GaN radio-frequency transistors. At $3.0\times10^{13}$ cm⁻², the electrons screen part of the interface charge, and the model barrier field is

$$E_b=\frac{\sigma-en}{\varepsilon}=6.5\ \text{MV/cm}.$$

At threshold it rises to 11.9 MV/cm, practically equal to the rough breakdown field of 12 MV/cm used for comparison. This value is extreme, and a real device may leak or fail before its channel is empty. The calculated shift is then an electrostatic difference between two models, not a prediction of a measurable threshold.

Gate tunnelling can be sized in the same state. For a triangular barrier of height $\phi$ and electron mass $m$, the exit distance is $x_t=\phi/(eE_b)$, and the WKB exponent is

$$G=\frac{2}{\hbar}\int_0^{x_t}\sqrt{2m(\phi-eE_bx)}\,dx .$$

Setting $u=\phi-eE_bx$, so that $dx=-du/(eE_b)$, gives

$$G=\frac{2\sqrt{2m}}{\hbar eE_b}\int_0^\phi\sqrt u\,du
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar eE_b}.$$

For $\phi=2.5$ eV and $m$ equal to 0.3 electron masses, $x_t=2.1$ nm lies inside the barrier and $G=12.4$. For this bare triangular barrier the transmission factor $e^{-G}$ is about $4\times10^{-6}$. The image force at the gate, left out here, lowers the barrier and raises the factor about 1.75-fold with relative permittivity 10, and about threefold with an optical value near 4.8. The parabolic mass is also stretched 2.5 eV into a gap of about 6 eV; a two-band (Franz) dispersion with a 6.1 eV gap lowers $G$ to 10.7 and raises the factor about fivefold. The number is therefore an order of magnitude only. It is not a leakage current, which also depends on the supply of electrons and on defects.

Within the fit, neglecting the quadratic term costs about ten percent of the linear polarization. If the quadratic term itself is right, retaining it is certain to improve the polarization when the remaining errors together stay below half of $|P_2|$, about 0.24 $\mu$C/cm². Larger errors from coherence, the linear coefficient, the area convention or the permittivity may add to the quadratic term or cancel it, so an improvement is then possible but not assured. Resolving the 0.22 V threshold shift also requires the gate barrier height and band offset to better than 0.2 eV, and the barrier thickness to better than about 0.18 nm, which is less than one AlN monolayer.

## Table of computed values

```
Fit slope L: -1.808 C/m2
Tensile coefficient Q: -7.888 C/m2
Compressive coefficient Q: 5.624 C/m2
AlN lattice constant: 0.3112 nm
GaN lattice constant: 0.3189 nm
Basal strain: 2.474 %
C13, C33: 110, 380 GPa
e31, e33: -0.60, 1.50 C/m2
Axial strain: -1.432 %
Linear polarization: -4.474 uC/cm2
Quadratic polarization: -0.483 uC/cm2
Full piezoelectric polarization: -4.956 uC/cm2
Quadratic/linear ratio R: 10.79 %
Error relative to full value: 9.74 %
Strain for exactly 10 percent: 2.292 %
Smooth-curve even coefficient B: -1.132 C/m2
Smooth-curve cubic coefficient K: 327.7 C/m2
Smooth-curve nonlinear/linear: 12.64 %
Green strain: 2.505 %
Green-strain quadratic coefficient: -6.984 C/m2
Green-strain ratio: 9.68 %
Spontaneous polarization AlN: -9.0 uC/cm2
Spontaneous polarization GaN: -3.4 uC/cm2
Interface charge, linear: 10.074 uC/cm2
Interface charge, full: 10.556 uC/cm2
Omitted part of full charge: 4.57 %
Equivalent electron density: 3.014e+12 cm^-2
Barrier thickness: 4.0 nm
AlN relative permittivity: 10.0 (no unit)
Field error: 0.545 MV/cm
Threshold contribution, linear: -4.551 V
Threshold contribution, full: -4.769 V
Threshold shift: -0.218 V
Barrier field at threshold: 11.92 MV/cm
On-state electron density: 3.0e+13 cm^-2
Barrier field in on-state: 6.49 MV/cm
Rough breakdown field: 12 MV/cm
Threshold/breakdown field: 0.994 (no unit)
Tensor-law slope: -2.068 C/m2
Tensor minus fit slope, relative: 14.4 %
Area-convention size: 0.429 uC/cm2
Field-induced polarization: 0.662 uC/cm2
Extra relative permittivity: 0.669 (no unit)
Its threshold change: 0.299 V
Relaxation hiding the correction: 8.95 %
Heating: 200 K
Expansion AlN, GaN: 4.2e-06, 5.6e-06 1/K
Thermal-misfit polarization: 0.063 uC/cm2
Pyroelectric allowance: 0.060 uC/cm2
Gate barrier height: 2.5 eV
Tunnelling mass: 0.3 electron masses
Tunnelling distance: 2.10 nm
WKB exponent: 12.40 (no unit)
WKB transmission: 4.1e-06 (no unit)
```
